# Hall and Drift Activation of Holstein Polarons on a Triangular Lattice: a program that tests the result

```python
"""Hall and drift activation of Holstein polarons on a triangular lattice.

Result under test: the three-site coincidence energy E3 is 4/3 of the two-site
energy E2, and the Hall mobility has activation energy E3 - E2 = E2/3.
Symbols: Eb polaron binding energy, J transfer size (transfer element is -J),
kT thermal energy, w two-site hopping rate, gamma field-odd three-site rate,
a lattice constant, omega phonon energy. Energies in eV, hbar = 1, unless a
test states its own units. The carrier charge is +1.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import minimize

KB = const.k / const.e
HBAR = const.hbar / const.e


# ---------- coincidence energies by constrained minimization ----------
L = 6


def site(i, j):
    return (i % L) * L + (j % L)


def stiffness(binding, coupling):
    """Elastic matrix for displacements measured as site-energy shifts."""
    matrix = np.eye(L * L)
    for i in range(L):
        for j in range(L):
            for di, dj in ((1, 0), (0, 1), (-1, 1)):
                p, q = site(i, j), site(i + di, j + dj)
                matrix[p, q] += coupling
                matrix[q, p] += coupling
    return matrix / (2 * binding)


def coincidence_energy(matrix, others, offsets=None):
    """Cost of making the levels of 'others' equal to that of site 0."""
    n, m = len(matrix), len(others)
    offsets = np.zeros(m) if offsets is None else np.array(offsets)
    force = np.zeros(n)
    force[0] = 1.0
    constraint = np.zeros((m, n))
    for row, s in enumerate(others):
        constraint[row, s] = 1.0
        constraint[row, 0] = -1.0
    kkt = np.block([[matrix, constraint.T], [constraint, np.zeros((m, m))]])
    x = np.linalg.solve(kkt, np.concatenate([force, offsets]))[:n]
    x_free = np.linalg.solve(matrix, force)

    def energy(y):
        return 0.5 * y @ matrix @ y - force @ y
    return energy(x) - energy(x_free)


Eb, J, omega, a = 0.40, 0.010, 0.050, 2.8
bare = stiffness(Eb, 0.0)
pair, triangle = [site(1, 0)], [site(1, 0), site(0, 1)]
line = [site(1, 0), site(2, 0)]
E2 = coincidence_energy(bare, pair)
E3 = coincidence_energy(bare, triangle)
assert abs(E2 - Eb / 2) < 1e-10 and abs(E3 - 2 * Eb / 3) < 1e-10
coupled = stiffness(Eb, 0.1)
assert np.linalg.eigvalsh(coupled)[0] > 0
E2_coupled = coincidence_energy(coupled, pair)
ratio_triangle = coincidence_energy(coupled, triangle) / E2_coupled
ratio_line = coincidence_energy(coupled, line) / E2_coupled
assert abs(E2_coupled / E2 - 1) > 0.01
assert abs(ratio_triangle - 4 / 3) < 1e-9
assert abs(ratio_line - 4 / 3) > 0.01


# ---------- derived classical rates and mobilities ----------
def classical_rates(J, Eb, kT):
    w = J**2 * np.sqrt(np.pi / (2 * Eb * kT)) * np.exp(-Eb / (2 * kT))
    gamma = (np.pi * J**3 / (np.sqrt(3) * Eb * kT)
             * np.exp(-2 * Eb / (3 * kT)))
    return w, gamma


def mobilities(rates, kT, a):
    """Drift and Hall mobility in cm2/Vs; a in angstrom, rates in eV."""
    w, gamma = rates
    unit = (a * 1e-8)**2 / HBAR
    return 1.5 * unit * w / kT, 0.5 * unit * gamma / w


# ---------- unitary dynamics on frozen thermal lattices ----------
# Units of this test: kT = Eb = a = 1.
def thermal_population(r2, r3, field, B, J, times):
    """Mean population of site 2 at given times, starting on site 1."""
    mean = 2.0 - np.array([r2 @ field, r3 @ field])
    u = np.arange(-13, 13.01, 0.25)
    u2, u3 = np.meshgrid(u, u, indexing="ij")
    cov = np.array([[4.0, 2.0], [2.0, 4.0]])
    inv = np.linalg.inv(cov)
    weight = np.exp(-0.5 * (inv[0, 0] * u2**2 + 2 * inv[0, 1] * u2 * u3
                            + inv[1, 1] * u3**2))
    weight *= 0.25**2 / (2 * np.pi * np.sqrt(np.linalg.det(cov)))
    H = np.zeros(u2.shape + (3, 3), complex)
    H[..., 1, 1] = mean[0] + u2
    H[..., 2, 2] = mean[1] + u3
    H[..., 0, 1] = H[..., 1, 0] = H[..., 0, 2] = H[..., 2, 0] = -J
    phase = 0.5 * B * (r3[0] * r2[1] - r3[1] * r2[0])
    H[..., 1, 2] = -J * np.exp(1j * phase)
    H[..., 2, 1] = -J * np.exp(-1j * phase)
    E, V = np.linalg.eigh(H)
    overlap = V[..., 1, :] * V[..., 0, :].conj()
    return [np.sum(weight * abs(np.sum(overlap * np.exp(-1j * E * t),
                                       axis=-1))**2) for t in times]


J_test, F_test, flux = 0.002, 0.05, 0.7
B_test = flux / (np.sqrt(3) / 4)
field = np.array([F_test, 0.0])
angles = np.arange(6) * np.pi / 3
neighbours = np.column_stack([np.cos(angles), np.sin(angles)])
v_even, v_odd = np.zeros(2), np.zeros(2)
for j in range(6):
    for side in (1, -1):
        r2, r3 = neighbours[j], neighbours[(j + side) % 6]
        slopes = []
        for B in (B_test, -B_test):
            early, late = thermal_population(r2, r3, field, B, J_test,
                                             (6.0, 10.0))
            slopes.append((late - early) / 4.0)
        v_even += r2 * 0.5 * (slopes[0] + slopes[1]) / 2
        v_odd += r2 * 0.5 * (slopes[0] - slopes[1])
w_test, gamma_test = classical_rates(J_test, 1.0, 1.0)
drift_ratio = v_even[0] / (1.5 * w_test * F_test)
hall_ratio = v_odd[1] / (-np.sqrt(3) * gamma_test * np.sin(flux) * F_test)
# Tolerances cover higher orders in J and in the electric field.
assert abs(drift_ratio - 1) < 0.01
assert abs(hall_ratio - 1) < 0.01
assert abs(v_odd[0]) < 0.01 * abs(v_odd[1])


# ---------- rates with quantum phonons ----------
def log_occupied(tau, Eb, beta, omega):
    """Log of the oscillator trace with the site occupied for time tau."""
    half = beta * omega / 2
    return Eb * tau - Eb / omega * (
        np.cosh(half) - np.cosh(half - omega * tau)) / np.sinh(half)


number = np.arange(90)
lower = np.diag(np.sqrt(number[1:]), 1)
empty = np.diag(number.astype(float))
occupied = empty + np.sqrt(0.7) * (lower + lower.T)
tau_test, beta_test = 0.5 + 0.4j, 1.5
trace = np.trace(expm(-tau_test * occupied)
                 @ expm(-(beta_test - tau_test) * empty))
trace /= np.trace(expm(-beta_test * empty))
trace_formula = np.exp(log_occupied(tau_test, 0.7, beta_test, 1.0))
assert abs(trace / trace_formula - 1) < 1e-7


def quantum_rates(J, Eb, kT, omega, n=600):
    """Time integrals through the saddles, without later recurrences."""
    beta = 1 / kT
    s = (np.arange(n) - n // 2) * 2 * np.pi / (n * omega)
    ds = s[1] - s[0]

    def f(tau):
        return log_occupied(tau, Eb, beta, omega)
    t = beta / 2 + 1j * s
    w = J**2 * ds * np.sum(np.exp(f(t) + f(beta - t) - Eb * beta)).real
    t2 = beta / 3 + 1j * s[:, None]
    t3 = beta / 3 + 1j * s[None, :]
    total = f(t2) + f(t3) + f(beta - t2 - t3) - Eb * beta
    return w, J**3 * ds**2 * np.sum(np.exp(total)).real


def slopes_of_log(rate_function, kT):
    """Local Arrhenius slopes -d ln(mobility)/d(1/kT), drift and Hall."""
    beta, step = 1 / kT, 1e-3 / kT
    up = mobilities(rate_function(1 / (beta + step)), 1 / (beta + step), a)
    down = mobilities(rate_function(1 / (beta - step)), 1 / (beta - step), a)
    return -(np.log(up) - np.log(down)) / (2 * step)


T_mid = 500.0
kT = KB * T_mid
soft = quantum_rates(J, Eb, KB * 600, 0.01)
hard = classical_rates(J, Eb, KB * 600)
assert np.allclose(soft, hard, rtol=0.02)
slope_soft = slopes_of_log(lambda q: quantum_rates(J, Eb, q, 0.01), kT)
slope_cl = slopes_of_log(lambda q: classical_rates(J, Eb, q), kT)
slope_qu = slopes_of_log(lambda q: quantum_rates(J, Eb, q, omega), kT)
assert abs(slope_soft[1] / slope_soft[0] - 1 / 3) < 0.005
assert abs(slope_soft[0] - (E2 - 1.5 * kT)) < 0.01 * E2


# ---------- lowest adiabatic surface of one triangle ----------
def adiabatic_energies(J):
    def surface(y):
        H = -np.diag(y) - J * (np.ones((3, 3)) - np.eye(3))
        return np.linalg.eigvalsh(H)[0] + np.sum(np.square(y)) / (4 * Eb)
    options = {"xatol": 1e-9, "fatol": 1e-13, "maxiter": 4000}

    def lowest(path, start):
        return minimize(lambda p: surface(path(p)), start,
                        method="Nelder-Mead", options=options).fun
    ground = lowest(lambda p: np.array([p[0], p[1], p[1]]), [2 * Eb, 0.01])
    two = lowest(lambda p: np.array([p[0], p[0], p[1]]), [Eb, 0.01])
    three = lowest(lambda p: np.array([p[0]] * 3), [0.6 * Eb])
    return two - ground, three - ground


assert np.allclose(adiabatic_energies(1e-6), (E2, E3), atol=1e-5)
ad2, ad3 = adiabatic_energies(J)

# ---------- worked example ----------
hartree = const.physical_constants["Hartree energy in eV"][0]
print(f"Lattice constant a = {a:.1f} angstrom")
print(f"Binding energy Eb = {Eb:.3f} eV")
print(f"Transfer size J = {J:.3f} eV")
print(f"Phonon energy = {omega:.3f} eV")
print(f"Two-site energy E2 = {E2:.4f} eV = {E2 / hartree:.6f} hartree")
print(f"Three-site energy E3 = {E3:.4f} eV = {E3 / hartree:.6f} hartree")
print(f"Ratio E3/E2 = {E3 / E2:.4f}")
print(f"Hall activation E3-E2 = {E3 - E2:.4f} eV"
      f" = {(E3 - E2) / hartree:.6f} hartree")
print(f"Hall/drift activation ratio = {(E3 - E2) / E2:.4f}")
print(f"Elastic coupling 0.1: E2 = {E2_coupled:.4f} eV")
print(f"Elastic coupling 0.1: triangle ratio = {ratio_triangle:.4f}")
print(f"Elastic coupling 0.1: collinear ratio = {ratio_line:.4f}")
print(f"Dynamics/formula, drift velocity = {drift_ratio:.4f}")
print(f"Dynamics/formula, Hall velocity = {hall_ratio:.4f}")
for T in (400.0, 500.0, 600.0):
    q = KB * T
    rates = classical_rates(J, Eb, q)
    drift, hall = mobilities(rates, q, a)
    drift_q, hall_q = mobilities(quantum_rates(J, Eb, q, omega), q, a)
    print(f"T = {T:.0f} K: kT = {q:.5f} eV")
    print(f"  hopping rate w = {rates[0] / HBAR:.3e} 1/s")
    print(f"  three-site rate gamma = {rates[1] / HBAR:.3e} 1/s")
    print(f"  drift mobility = {drift:.3e} cm2/Vs")
    print(f"  Hall mobility = {hall:.3e} cm2/Vs")
    print(f"  Hall/drift mobility = {hall / drift:.2f}")
    print(f"  quantum/classical: drift {drift_q / drift:.3f},"
          f" Hall {hall_q / hall:.3f}")
print(f"Classical slopes at 500 K: drift {slope_cl[0]:.4f} eV,"
      f" Hall {slope_cl[1]:.4f} eV")
print(f"Classical slope ratio = {slope_cl[1] / slope_cl[0]:.4f}")
print(f"Quantum slopes at 500 K: drift {slope_qu[0]:.4f} eV,"
      f" Hall {slope_qu[1]:.4f} eV")
print(f"Quantum slope ratio = {slope_qu[1] / slope_qu[0]:.4f}")
w_mid = classical_rates(J, Eb, kT)[0]
adiabaticity = 2 * np.pi * w_mid * np.exp(E2 / kT) / omega
print(f"Hop prefactor/phonon frequency at 500 K = {adiabaticity:.3f}")
print(f"Adiabatic surface: E2 = {ad2:.4f} eV, E3 = {ad3:.4f} eV")
print(f"Adiabatic surface: E3-E2 = {ad3 - ad2:.4f} eV")
band = J * np.exp(-Eb / omega / np.tanh(omega / (2 * kT)))
print(f"Narrowed transfer at 500 K = {band:.2e} eV")
print(f"Hopping width hbar*w at 500 K = {w_mid:.2e} eV")
offset = 0.05
E3_offset = coincidence_energy(bare, triangle, [0.0, offset])
print(f"Third site raised by {offset:.2f} eV: E3 = {E3_offset:.4f} eV")
field_MV_cm = 0.01
step_energy = field_MV_cm * 1e8 * a * 1e-10
print(f"Field {field_MV_cm:.2f} MV/cm: energy per step/kT at 500 K ="
      f" {step_energy / kT:.2e}")
flux_1T = np.sqrt(3) / 4 * (a * 1e-10)**2 / HBAR
print(f"Triangle flux phase at 1 T = {flux_1T:.2e} rad")
print("verified")
```

Running it gives:

```
Lattice constant a = 2.8 angstrom
Binding energy Eb = 0.400 eV
Transfer size J = 0.010 eV
Phonon energy = 0.050 eV
Two-site energy E2 = 0.2000 eV = 0.007350 hartree
Three-site energy E3 = 0.2667 eV = 0.009800 hartree
Ratio E3/E2 = 1.3333
Hall activation E3-E2 = 0.0667 eV = 0.002450 hartree
Hall/drift activation ratio = 0.3333
Elastic coupling 0.1: E2 = 0.2292 eV
Elastic coupling 0.1: triangle ratio = 1.3333
Elastic coupling 0.1: collinear ratio = 1.2966
Dynamics/formula, drift velocity = 1.0005
Dynamics/formula, Hall velocity = 0.9991
T = 400 K: kT = 0.03447 eV
  hopping rate w = 4.898e+09 1/s
  three-site rate gamma = 8.727e+07 1/s
  drift mobility = 1.671e-04 cm2/Vs
  Hall mobility = 1.061e-02 cm2/Vs
  Hall/drift mobility = 63.49
  quantum/classical: drift 1.338, Hall 1.072
T = 500 K: kT = 0.04309 eV
  hopping rate w = 1.398e+10 1/s
  three-site rate gamma = 3.280e+08 1/s
  drift mobility = 3.816e-04 cm2/Vs
  Hall mobility = 1.397e-02 cm2/Vs
  Hall/drift mobility = 36.61
  quantum/classical: drift 1.172, Hall 1.041
T = 600 K: kT = 0.05170 eV
  hopping rate w = 2.767e+10 1/s
  three-site rate gamma = 7.669e+08 1/s
  drift mobility = 6.293e-04 cm2/Vs
  Hall mobility = 1.651e-02 cm2/Vs
  Hall/drift mobility = 26.23
  quantum/classical: drift 1.102, Hall 1.027
Classical slopes at 500 K: drift 0.1354 eV, Hall 0.0451 eV
Classical slope ratio = 0.3333
Quantum slopes at 500 K: drift 0.1168 eV, Hall 0.0410 eV
Quantum slope ratio = 0.3510
Hop prefactor/phonon frequency at 500 K = 0.120
Adiabatic surface: E2 = 0.1898 eV, E3 = 0.2469 eV
Adiabatic surface: E3-E2 = 0.0572 eV
Narrowed transfer at 500 K = 2.26e-09 eV
Hopping width hbar*w at 500 K = 9.20e-06 eV
Third site raised by 0.05 eV: E3 = 0.2844 eV
Field 0.01 MV/cm: energy per step/kT at 500 K = 6.50e-03
Triangle flux phase at 1 T = 5.16e-05 rad
verified
```
